# Fourth-order cumulant: the missing reducible term

## Model and conventions

One electron moves in an otherwise empty band on a ring of $N$ sites and couples to a dispersionless optical phonon (1D Holstein model). We take zero temperature, $\hbar=1$ and lattice constant 1:

$$H=\sum_k\varepsilon_k c_k^\dagger c_k+\omega_0\sum_q b_q^\dagger b_q+\frac{g}{\sqrt N}\sum_{k,q}c_{k+q}^\dagger c_k\,(b_q+b_{-q}^\dagger),\qquad \varepsilon_k=-2J\cos k ,$$

with $\omega_0>0$ and $J\ge 0$. The Green's function at $k=0$ is

$$G(t)=-i\theta(t)\langle 0|c_0e^{-iHt}c_0^\dagger|0\rangle,\qquad G_0(t)=-i\theta(t)e^{-i\varepsilon_0t}.$$

Frequencies are measured from the bare level, $x=\omega-\varepsilon_0$, so $G_0(x)=1/x$. "On shell" means $x=0$. The cumulant $C$ is defined by $G=G_0e^{C}$ with $C=C_2+C_4+\dots$, where the index counts powers of $g$. Expanding the exponential gives

$$C_2=\frac{G_2}{G_0},\qquad C_4=\frac{G_4}{G_0}-\frac{C_2^2}{2}.$$

**Self-energies.** With the recoil energy $\Delta_q=\varepsilon_q-\varepsilon_0=2J(1-\cos q)$,

$$\Sigma_2(x)=\frac{g^2}{N}\sum_q\frac{1}{x-\omega_0-\Delta_q},$$

$$\Sigma_4(x)=\frac{g^4}{N^2}\sum_{q,q'}\left[\frac{1}{(x-\omega_0-\Delta_q)^2}+\frac{1}{(x-\omega_0-\Delta_q)(x-\omega_0-\Delta_{q'})}\right]\frac{1}{x-2\omega_0-\Delta_{q+q'}} .$$

The first term in the bracket is the rainbow diagram, the second the crossed one. Below, $\Sigma_2$, $\Sigma_4$ and their $x$-derivatives (primes) without an argument are on-shell values.

**Zero-frequency part.** On a finite ring, every order in $g$ of $G/G_0$ is a finite sum of polynomials in $t$ times $e^{-i\Omega t}$, with $\Omega=0$ or $\Omega\ge\omega_0$. We write $[\dots]_0$ for the polynomial that belongs to $\Omega=0$. A term $F(x)$ of the Green's function contributes

$$\left[\frac{F}{G_0}\right]_0=\operatorname{Res}_{x=0}\,e^{-ixt}F(x).$$

An energy shift $E$ of the level appears in the cumulant as $-iEt$.

**Closed forms for $N\to\infty$.** Let $z_n=n\omega_0+2J$, $R_n=\sqrt{z_n^2-4J^2}$ and $r_n=2J/(z_n+R_n)$. From

$$\frac{1}{z_n-2J\cos q}=\frac{1}{R_n}\sum_{m=-\infty}^{\infty}r_n^{|m|}e^{imq}$$

the momentum averages follow. The $m=0$ term gives $\Sigma_2$, and its derivative with respect to $z_1$ gives $\Sigma_2'$. In the crossed diagram the two momentum integrals leave the sum $\sum_m (r_1^2r_2)^{|m|}$. With $s=r_1^2r_2$,

$$\Sigma_2=-\frac{g^2}{R_1},\qquad \Sigma_2'=-\frac{g^2z_1}{R_1^3},\qquad \Sigma_4=-\frac{g^4z_1}{R_1^3R_2}-\frac{g^4}{R_1^2R_2}\,\frac{1+s}{1-s}.$$

**Numbers.** The worked case is a model one-dimensional semiconductor channel with assumed parameters $\omega_0$ = 50 meV, $J$ = 100 meV and $g$ = 40 meV. They give $\Sigma_2$ = −10.7 meV, $\Sigma_2\Sigma_2'$ = 1.26 meV and $\Sigma_4$ = −1.46 meV.

## The attempt: WRONG, do not copy

> **This derivation contains an error, and its result is false.**
>
> **Line 1.** At second order $G_2(x)=\Sigma_2(x)/x^2$. The double pole gives $[C_2]_0=-it\,\Sigma_2+\Sigma_2'$.
>
> **Line 2.** At fourth order the new diagrams are the rainbow and the crossed one, so $G_4(x)=\Sigma_4(x)/x^2$ and $[G_4/G_0]_0=-it\,\Sigma_4+\Sigma_4'$.
>
> **Line 3.** The term of $[C_2^2/2]_0$ linear in $t$ is $-it\,\Sigma_2\Sigma_2'$. Subtracting it from the linear term of line 2 leaves $-it(\Sigma_4-\Sigma_2\Sigma_2')$.
>
> **Line 4.** Hence $E_4=\Sigma_4-\Sigma_2\Sigma_2'$, which is −2.73 meV for the model channel.

## The symptom

### A term in $t^2$

Line 3 collected the linear terms and left the others unwritten. Written out in full, the attempt's cumulant is

$$[C_4]_0^{\text{wrong}}=\frac{\Sigma_2^2t^2}{2}-it(\Sigma_4-\Sigma_2\Sigma_2')+\Sigma_4'-\frac{\Sigma_2'^2}{2}.$$

The quadratic term cannot be there, for the following reason.

1. All frequencies $\Omega$ are zero or positive. A product of two terms therefore has zero frequency only if both factors have it, so $[AB]_0=[A]_0[B]_0$ and $[e^{C}]_0=e^{[C]_0}$.
2. At $g=0$ the $k=0$ sector has one level at $x=0$, and all its other levels lie at $x\ge\omega_0$. The level that starts at $x=0$ contributes $Ze^{-iEt}$ to $G/G_0$, with weight $Z$ and shift $E$. Hence, order by order in $g$, $[G/G_0]_0=Ze^{-iEt}$.
3. Taking the logarithm, $[C]_0=\ln Z-iEt$. This is linear in $t$ at every order in $g$.

In the model channel the forbidden term reaches 1 at $t=\sqrt2\,\hbar/|\Sigma_2|$ = 87.3 fs, with $\hbar$ restored.

### The flat band

For $J=0$ the electron stays on its site, and that site's Hamiltonian is a displaced oscillator:

$$\omega_0b^\dagger b+g(b+b^\dagger)=\omega_0\left(b^\dagger+\frac{g}{\omega_0}\right)\left(b+\frac{g}{\omega_0}\right)-\frac{g^2}{\omega_0}.$$

The shift is $-g^2/\omega_0$ and has no $g^4$ part. The closed forms at $J=0$ give $\Sigma_2\Sigma_2'=g^4/\omega_0^3$ and $\Sigma_4=-g^4/\omega_0^3$. The attempt therefore predicts $-2g^4/\omega_0^3$ where the answer is zero.

## The faulty line

Line 2 is wrong. It lists the irreducible diagrams, which make up $\Sigma_4$, and takes them for the whole of $G_4$. The Dyson equation gives

$$G(x)=\frac{1}{x-\Sigma(x)}=\frac1x+\frac{\Sigma}{x^2}+\frac{\Sigma^2}{x^3}+\dots$$

and its part of order $g^4$ is

$$G_4(x)=\frac{\Sigma_4(x)}{x^2}+\frac{\Sigma_2(x)^2}{x^3}.$$

The second term is the reducible diagram $G_0\Sigma_2G_0\Sigma_2G_0$: one phonon is emitted and absorbed, and then another. It is tempting to drop it because $-C_2^2/2$ seems to take care of repeated second-order processes. But that subtraction acts on the full $G_4$. If the repeated process is missing from $G_4$, the subtraction has no partner, and its $t^2$ term survives with reversed sign.

## The mended derivation

**Step 1.** The triple pole of the reducible term contributes

$$\operatorname{Res}_{x=0}\frac{e^{-ixt}\Sigma_2(x)^2}{x^3}=-\frac{t^2}{2}\Sigma_2^2-2it\,\Sigma_2\Sigma_2'+\Sigma_2'^2+\Sigma_2\Sigma_2''.$$

**Step 2.** The subtraction is

$$\left[\frac{C_2^2}{2}\right]_0=-\frac{t^2}{2}\Sigma_2^2-it\,\Sigma_2\Sigma_2'+\frac{\Sigma_2'^2}{2}.$$

**Step 3.** In the difference the $t^2$ terms cancel, and one of the two units of $-it\,\Sigma_2\Sigma_2'$ remains. Together with the irreducible part,

$$[C_4]_0=-it\left(\Sigma_4+\Sigma_2\Sigma_2'\right)+\Sigma_4'+\frac{\Sigma_2'^2}{2}+\Sigma_2\Sigma_2''.$$

**Result.**

$$\boxed{E_4=\Sigma_2\Sigma_2'+\Sigma_4^{\text{rainbow}}+\Sigma_4^{\text{crossed}}\quad\text{on shell}}$$

For the infinite chain at $k=0$ this reads

$$E_4=g^4\left[\frac{z_1}{R_1^4}-\frac{z_1}{R_1^3R_2}-\frac{1}{R_1^2R_2}\,\frac{1+s}{1-s}\right].$$

### Flat band, all times

For $J=0$ the self-energies are $\Sigma_2(x)=g^2/(x-\omega_0)$ and $\Sigma_4(x)=2g^4/[(x-\omega_0)^2(x-2\omega_0)]$. With $a=g^2/\omega_0^2$, the second-order cumulant is

$$C_2(t)=a\left(e^{-i\omega_0t}+i\omega_0t-1\right).$$

The mended $G_4/G_0$ has three residues:

- at $x=0$: $\tfrac12a^2(i\omega_0t-1)^2$
- at $x=\omega_0$: $a^2(i\omega_0t-1)e^{-i\omega_0t}$
- at $x=2\omega_0$: $\tfrac12a^2e^{-2i\omega_0t}$

Their sum is $C_2^2/2$, so $C_4(t)=0$ at all times $t>0$, satellites included.

### Where recoil enters

Let $A_q=\omega_0+\Delta_q$ be the cost of the one-phonon state. The two-phonon state costs $A_q+A_{q'}+\delta$, with

$$\delta=\Delta_{q+q'}-\Delta_q-\Delta_{q'}=2J\left[\cos q+\cos q'-\cos(q+q')-1\right].$$

If $\delta$ were zero, the bracket in $\Sigma_4$ would combine with the last denominator,

$$\left[\frac{1}{A_q^2}+\frac{1}{A_qA_{q'}}\right]\frac{1}{A_q+A_{q'}}=\frac{1}{A_q^2A_{q'}},$$

and $\Sigma_4$ would equal $-\Sigma_2\Sigma_2'$. Subtracting this case from the full expression gives

$$E_4=\frac{g^4}{N^2}\sum_{q,q'}\frac{\delta}{A_q^2A_{q'}\,(A_q+A_{q'}+\delta)}.$$

The fourth-order shift thus comes from the non-additive part of the recoil energy. Recoil from one phonon changes the cost of emitting the next. A flat band has $\delta=0$, and so $E_4=0$.

## Size of the error

The attempt differs from the mended result by

$$E_4^{\text{wrong}}-E_4=-2\,\Sigma_2\Sigma_2'.$$

For the model channel:

| Quantity | Value (meV) |
|---|---|
| second-order shift $\Sigma_2$ | −10.7 |
| $E_4$, mended | −0.200 |
| $E_4$, attempt | −2.73 |
| error of the attempt | −2.53 |

The attempt's fourth-order shift is 13.6 times the right one. The error amounts to 23.7 percent of the second-order shift, while the true correction is 1.88 percent of it. The positive term $\Sigma_2\Sigma_2'$ nearly cancels the negative $\Sigma_4$. The attempt reverses the sign of the positive term, so the two add up.

The same comparison at other hopping strengths, in units of $g^4/\omega_0^3$:

| $J/\omega_0$ | $\Sigma_2\Sigma_2'$ | $\Sigma_4$ | $E_4$, mended | $E_4$, attempt |
|---|---|---|---|---|
| 0 | 1 | −1 | 0 | −2 |
| 1/2 | 0.222 | −0.257 | −0.0347 | −0.479 |
| 1 | 0.120 | −0.140 | −0.0199 | −0.260 |
| 2 | 0.0617 | −0.0715 | −0.00977 | −0.133 |

Two checks expose this slip before any number is read off: $[C_4]_0$ must contain no $t^2$, and $E_4$ must vanish at $J=0$.